# Why light-ion sputtering needs a backscatter: helium on silicon

**Question**

I am trying to find the lowest energy at which a helium ion can sputter silicon, with a surface binding energy \(U=4.7\) eV. The largest fraction of its energy that the ion can pass to a silicon atom is \(g=4mM/(m+M)^2\). I therefore set \(gE=U\) and get \(E=U/g\approx 10.8\) eV. The exercise wants \(U/(g(1-g))\) and "about 19 eV". Where does the factor \(1-g\) come from? And why should the cheapest route involve a head-on reversal, when a gentler deflection would cost the ion less energy?

**Answer**

Your condition gives the atom enough energy, but it sends the atom the wrong way. The factor \(1-g\) is the price of turning the ion round.

I take an ion of mass \(m\) and energy \(E\) at normal incidence, target atoms of mass \(M\) at rest, and separate elastic two-body collisions. The surface barrier is planar: it acts on the normal motion alone, so an atom escapes if its outward normal energy is at least \(U\). The algebra can be read in atomic units; the masses enter the threshold through \(A=M/m\) alone.

**One collision cannot do it**

Let the ion have velocity \(\mathbf v\) and give the atom momentum \(q\,\mathbf n\), where \(\mathbf n\) is a unit vector and \(q>0\). Energy conservation reads

\[
\frac{mv^2}{2}=\frac{|m\mathbf v-q\mathbf n|^2}{2m}+\frac{q^2}{2M}.
\]

Expanding the square and cancelling \(mv^2/2\) leaves

\[
0=-q\,\mathbf v\cdot\mathbf n+\frac{q^2}{2}\left(\frac1m+\frac1M\right)
\quad\Rightarrow\quad
q=\frac{2mM}{m+M}\,v\cos\phi ,
\]

where \(\phi\) is the angle between \(\mathbf v\) and \(\mathbf n\). The recoil energy is

\[
\frac{q^2}{2M}=\frac{4mM}{(m+M)^2}\,\frac{mv^2}{2}\cos^2\phi=gE\cos^2\phi .
\]

Since \(q>0\), \(\cos\phi>0\): the atom recoils into the forward hemisphere. For an ion arriving along the inward normal, forward means into the solid. However large \(gE\) is, this atom does not leave without a further collision.

**Two collisions: reverse, then eject**

In a head-on collision the ion loses \(gE\) and keeps

\[
(1-g)E=\frac{(m+M)^2-4mM}{(m+M)^2}E=\left(\frac{M-m}{M+m}\right)^2E .
\]

Its final velocity along the original direction is \(v(m-M)/(m+M)\), so it comes back if \(m<M\). On its way out it can strike a surface atom from below. In the limit of a head-on hit it passes on a fraction \(g\) of what it still has. That atom moves outward with energy \(g(1-g)E\). Setting this equal to \(U\) gives

\[
E_{\rm th}=\frac{U}{g(1-g)} .
\]

This is a limiting value. An ion that retraced its path exactly would already have met that surface atom on the way in, so the return must be slightly tilted. The model leaves the atomic positions free, and the tilt can then be made as small as one likes. At real atomic spacings it cannot, and ejection by just two collisions costs more: a little if the two atoms are well separated, much more if they are nearest neighbours.

**Why not a gentler deflection?**

Let the ion be deflected through \(\theta\), and let \(s\) be its final speed divided by its initial speed. Momentum conservation gives \(M^2w^2=m^2v^2(1+s^2-2s\cos\theta)\) for the recoil speed \(w\), and energy conservation gives \(Mw^2=mv^2(1-s^2)\). Eliminating \(w\),

\[
A(1-s^2)=1+s^2-2s\cos\theta
\quad\Rightarrow\quad
s=\frac{\cos\theta+\sqrt{A^2-\sin^2\theta}}{1+A}.
\]

For \(A>1\) the two roots of the quadratic have opposite signs, and this is the positive one. It does grow as \(\theta\) decreases from \(\pi\), as you suspected. But the ion then returns at an angle \(\beta=\pi-\theta\) to the outward normal, and something is lost in aiming the atom.

Suppose the atom recoils at angle \(\phi\) to the ion's path and \(\alpha\) to the outward normal. Its normal velocity carries the factor

\[
\cos\phi\cos\alpha=\tfrac12[\cos(\phi+\alpha)+\cos(\phi-\alpha)]\le\tfrac12(1+\cos\beta),
\]

because \(\beta\le\phi+\alpha\le\pi\). Equality holds when the recoil bisects the angle \(\beta\). With \(c=\cos\beta\), the best outward normal energy is therefore \(gE\,s^2(1+c)^2/4\).

Head-on reversal is best if, for every \(c\),

\[
\frac{\sqrt{A^2-1+c^2}-c}{1+A}\,\frac{1+c}{2}\le\frac{A-1}{A+1}.
\]

Put \(t=1+c\), with \(0<t\le2\); at \(t=0\) the left side vanishes. Multiplying by \(2(1+A)/t\) and moving \(c\) across,

\[
\sqrt{A^2-1+c^2}\le\frac{2(A-1)}{t}+c .
\]

For \(A\ge2\) the right side is positive, since its first term is at least 1 and \(c>-1\). Both sides may be squared. Cancelling \(c^2\) and dividing by \(A-1\),

\[
A+1\le\frac{4(A-1)}{t^2}+\frac{4(t-1)}{t}.
\]

Multiplying by \(t^2\) and collecting terms gives

\[
(A-3)t^2+4t-4(A-1)=(t-2)\big[(A-3)t+2(A-1)\big]\le0 .
\]

The first factor is never positive. The bracket is linear in \(t\), with end values \(2(A-1)\) at \(t=0\) and \(4(A-2)\) at \(t=2\), so it is non-negative throughout if \(A\ge2\). The inequality then holds, and the exact reversal wins. For \(1<A<2\) it fails near \(t=2\), and a tilted return is better. At \(A=1.5\), numerical maximization over the collision directions gives 1.27 times the head-on normal energy.

There is one other two-collision route: the first recoil hits a second atom, and one of the two leaves. In an equal-mass collision, either atom's energy is the incoming energy times the squared cosine of its angle to the incoming direction. Three angles, each at most \(\pi/2\), must then connect the inward to the outward normal: the first recoil, the second collision and the final projection. Their sum is at least \(\pi\). Because \(\ln\cos\) is concave and decreasing, the product of the three cosines is at most \(\cos^3(\pi/3)=1/8\). The normal energy is at most \(gE/64\), so this route needs \(64U/g\). That is more than \(U/(g(1-g))\), because \(1-g=[(A-1)/(A+1)]^2\ge1/9\) for \(A\ge2\).

Thus, for \(A\ge2\) and under the stated assumptions, \(U/(g(1-g))\) is the lower limit for all sequences of at most two collisions.

**Numbers for helium on silicon**

With masses 4.0026 u and 28.0855 u, \(A=7.02\), so the condition \(A\ge2\) is met. Then

\[
g=\frac{4(4.0026)(28.0855)}{(32.0881)^2}=0.4367,\qquad g(1-g)=0.4367\times0.5633=0.2460,
\]

\[
E_{\rm th}=\frac{4.70\ \text{eV}}{0.2460}=19.1\ \text{eV}\quad(0.702\ \text{hartree}).
\]

The energy is shared as follows:

- The first silicon atom takes 8.34 eV. This exceeds \(U\), but it is directed inward.
- The ion returns with 10.76 eV.
- The surface atom receives 4.70 eV, just enough to escape.
- The ion keeps 6.06 eV.

Your 10.8 eV appears in the second line: since \((1-g)E_{\rm th}=U/g\), you found the energy the ion needs *after* it has turned round. The route through a second silicon atom would need 689 eV.

The formula has a minimum as the mass ratio varies. Writing \(g(1-g)=\tfrac14-(g-\tfrac12)^2\) shows that \(E_{\rm th}\ge4U\), with equality at \(g=\tfrac12\). That means \(A^2-6A+1=0\), or \(A=3+2\sqrt2\approx5.83\). Helium on silicon is close to this, with \(E_{\rm th}=4.07\,U\). For a very heavy target \(g\approx4/A\) and \(E_{\rm th}\approx AU/4\): the ion turns back easily but transfers little.

**What 19 eV does not mean**

It is the threshold of this mechanism, not an energy below which sputtering is impossible. More collisions can turn the ion more cheaply. Two coplanar deflections \(\theta\) and \(\pi-\theta\) give

\[
s(\theta)\,s(\pi-\theta)=\frac{A^2-\sin^2\theta-\cos^2\theta}{(1+A)^2}=\frac{A-1}{A+1},
\]

the same as one reversal, so splitting an exact reversal this way gains nothing. If the return is tilted by a small \(\beta\), however, two equal deflections of \((\pi-\beta)/2\) multiply the speed by

\[
\left[\frac{\sin(\beta/2)+\sqrt{A^2-\cos^2(\beta/2)}}{1+A}\right]^2\approx\frac{A-1}{A+1}\left(1+\frac{\beta}{\sqrt{A^2-1}}\right).
\]

This gain is first order in \(\beta\), while the aiming loss is second order, so a small tilt pays. Numerical maximization over all collision directions gives thresholds of 18.3, 16.1 and 14.8 eV for two, three and four deflections before the ejecting collision. These values assume that atoms sit wherever the best path needs them.

For \(N\) equal deflections of \(\pi/N\), expanding \(s\) gives a retained energy fraction \(s^{2N}\approx1-\pi^2/(AN)\), which tends to 1. The threshold then tends to \(U/g\). So your 10.8 eV does have a meaning: it is a floor for cascades in which every atom is struck once, from rest, because no such atom can receive more than \(gE\).

Two other assumptions matter, even with two collisions:

- At 45° incidence the ion needs less turning, and the same numerical maximization gives 17.1 eV.
- If the barrier is isotropic, any outward atom with total energy \(U\) may leave. An ion deflected by \(\theta\le\pi/2\) can then eject an atom almost parallel to the surface with energy up to \(gE\,s^2\sin^2\theta\). Beyond \(\pi/2\) the limit \(gE\,s^2\) falls with \(\theta\). Maximizing numerically gives a limiting threshold of about 14 eV.

**Beside a real silicon surface**

Helium-diluted plasma doping is a case where these ions meet silicon. Wafer biases there are roughly hundreds of volts to kilovolts, so ions that cross the sheath with few collisions mostly arrive far above 19 eV. The threshold matters for the low-energy ions, which are more numerous when charge exchange in the sheath is frequent. The value \(U=4.7\) eV is a rough one for clean silicon, and a change of 1 eV in \(U\) moves the threshold by 4.07 eV.

Electronic drag, where it acts, raises the threshold. For a loss rate \(k\sqrt E\), \(\sqrt E\) falls linearly along the path. Over a length \(L\) before and after the reversal,

\[
\sqrt{E_{\rm th}}=\frac{\sqrt{U/g}+kL/2}{\sqrt{1-g}}+\frac{kL}{2}.
\]

The Lindhard–Scharff formula gives a loss of about 0.21 eV/Å at 19.1 eV. With \(L=2.35\) Å, one silicon bond length, the threshold rises by about 1.2 eV, to 20.3 eV. This shift is probably too large. The formula ignores the band gap, and in a free-electron estimate so slow an ion can pass at most about 0.7 eV to a valence electron in one collision, less than silicon's gap of 1.1 eV.

Thermal motion blurs it. Let the two atoms have outward velocities \(u_1\) and \(u_2\) before they are struck. The first collision adds \(2Mu_1/(m+M)\) to the ion's return velocity, and the second passes on \(2m/(m+M)\) times that. The second atom also keeps the part \((M-m)/(M+m)=\sqrt{1-g}\) of its own velocity. The ejected atom's velocity then changes by \(gu_1+\sqrt{1-g}\,u_2\). Comparing this with the escape velocity \(\sqrt{2U/M}\), and using \(\langle u^2\rangle=k_BT/M\), the relative spread of the threshold is \(2\sqrt{g^2+1-g}\,\sqrt{k_BT/2U}\) to first order. At 300 K this is a standard deviation of 1.7 eV for classical motion; in a Debye estimate, zero-point motion adds about 0.2 eV.

The assumption of separate collisions is also under strain. In the ZBL screened Coulomb potential, the first collision has a closest approach of 0.91 Å, well inside the bond length. But at half a bond length from an atom the same potential still gives about 7 eV. ZBL may be off there by 2 to 3 eV in either direction, but even a value near 4 eV is not small beside the returning ion's 10.8 eV. I would therefore quote "about 19 eV" as a model estimate, and not use it as a safe upper limit for damage-free ion energies.
